# Silicon step after steam oxidation of bare and oxide-covered regions

## The problem

A silicon wafer carries 500 nm of thermal oxide. The oxide is removed from wide windows without etching the silicon, so that the silicon surface is still level everywhere: bare in the windows, and covered by 500 nm of oxide elsewhere. The wafer is then oxidized in steam for one hour. An oxide of thickness $x$ grows according to the linear-parabolic law

$$
\frac{dx}{dt}=\frac{B}{A+2x},\qquad A=0.11\ \text{µm},\qquad B=0.51\ \text{µm}^2/\text{h}.
$$

Both regions oxidize, but at different rates, and oxidation consumes silicon. How high is the step in the silicon surface between the two regions after the hour?

The step $s$ is counted positive when the silicon in the initially bare region ends up lower. Both regions are taken to be wide, so that the answer applies far from their common edge. The constants $A$ and $B$ are the same in both, and the first oxide transmits steam just as the new oxide does. The bare silicon is assumed to start with no oxide at all.

The starting geometry has to be stated because the answer depends on it. If the first oxide had been grown in one region alone, the silicon surface would already have had a step before the steam was turned on. That case is worked out below.

## A first estimate by scaling

Two things are needed: how much more oxide the bare region gains, and how much silicon goes into it.

For the second, count silicon atoms. Crystalline silicon has eight atoms in each cubic cell, which gives $n_{\rm Si}=4.994\times10^{22}\ \text{cm}^{-3}$. For the oxide we take a rough typical density of 2.20 g/cm³; divided by the mass of one SiO₂ unit, this gives $n_{\rm ox}=2.205\times10^{22}\ \text{cm}^{-3}$. Each unit holds one silicon atom. If a silicon layer of depth $\delta$ turns into an oxide layer of thickness $\Delta x$ over the same area, then $n_{\rm Si}\,\delta=n_{\rm ox}\,\Delta x$, so

$$
\delta=f\,\Delta x,\qquad f=\frac{n_{\rm ox}}{n_{\rm Si}}=\frac{2.205}{4.994}=0.4415 .
$$

For the first, compare $A$ with $2x$. Once the oxide is a few tenths of a micrometre thick, $2x$ is several times $A$. Dropping $A$ leaves $dx/dt\approx B/(2x)$, or $d(x^2)/dt\approx B$: the square of the thickness grows at a constant rate. Hence

$$
x_b\approx\sqrt{Bt}=\sqrt{0.51}\approx0.714\ \text{µm},
$$

$$
x_c\approx\sqrt{Bt+x_0^2}=\sqrt{0.51+0.25}\approx0.872\ \text{µm},
$$

where $x_b$ and $x_c$ are the final thicknesses in the bare and covered regions and $x_0=0.500$ µm. The covered region has gained $0.872-0.500=0.372$ µm, which is 0.342 µm less than the bare one. The estimated step is $0.4415\times0.342\approx0.151$ µm.

The weak point is the neglect of $A$. It is worst, in relative terms, at the start of growth in the bare region, but it is not confined to it: each increment $dx$ costs an extra time $A\,dx/B$ at any thickness. Keeping $A$ only until $x=A/2$ gives $x_b^2=Bt-A^2/2$, which lowers $x_b$ by just 4 nm; the exact solution below lowers it by 53 nm.

## The exact solution of the growth law

**Where the law comes from.** Steam dissolves at the top of the oxide with concentration $C^*$, diffuses through it with diffusivity $D$, and reacts at the silicon, where the concentration is $C_i$. If little oxidant is stored in the oxide, the same flux passes through every depth. The concentration profile is then a straight line, and the diffusion flux equals the reaction flux:

$$
\frac{D(C^*-C_i)}{x}=kC_i .
$$

Here $k$ is the rate constant of the surface reaction. Multiplying by $x/D$ gives $C^*-C_i=(kx/D)C_i$, and therefore

$$
C_i=\frac{C^*}{1+kx/D}.
$$

Let $N_1$ be the number of oxidant molecules taken up per unit volume of new oxide. For steam, $N_1=2n_{\rm ox}$, because Si + 2H₂O → SiO₂ + 2H₂. The thickness then grows at the rate

$$
\frac{dx}{dt}=\frac{kC_i}{N_1}=\frac{kC^*/N_1}{1+kx/D}.
$$

Multiplying numerator and denominator by $2D/k$ gives

$$
\frac{dx}{dt}=\frac{2DC^*/N_1}{2D/k+2x},
$$

which is the stated law with $A=2D/k$ and $B=2DC^*/N_1$. The term $2x$ represents the resistance of the oxide to diffusion, and $A$ that of the reaction.

**Integration.** Separate the variables and integrate from thickness $x_0$ at time zero:

$$
\int_{x_0}^{x}(A+2x')\,dx'=\int_0^t B\,dt'
\quad\Rightarrow\quad
x^2+Ax=Bt+x_0^2+Ax_0 .
$$

Adding $A^2/4$ to both sides turns the left side into $(x+A/2)^2$. The thickness is positive, so we take the positive root:

$$
x=-\frac A2+\sqrt{\frac{A^2}{4}+Bt+x_0^2+Ax_0}.
$$

The first oxide acts as a head start of $\tau=(x_0^2+Ax_0)/B=0.305/0.51=0.598$ h. This is the time that bare silicon would need to grow 500 nm under the same conditions.

**The two thicknesses.** In the bare region $x_0=0$, and

$$
x_b=-0.055+\sqrt{0.003025+0.51}=0.6613\ \text{µm}.
$$

In the covered region,

$$
x_c=-0.055+\sqrt{0.003025+0.51+0.25+0.055}=0.8494\ \text{µm}.
$$

The oxide added there is $x_c-x_0=0.3494$ µm.

**The step.** Measure height from the original level silicon surface. The silicon surface sinks to $-fx_b$ in the bare region and to $-f(x_c-x_0)$ in the covered one. The first of these is lower, by

$$
s=f\,[\,x_b-(x_c-x_0)\,].
$$

The consumed depths are 0.2920 µm and 0.1543 µm, so

$$
s=0.4415\times0.3118\ \text{µm}=0.1377\ \text{µm}\approx138\ \text{nm}.
$$

**The step in the oxide top is different.** Oxide of thickness $\Delta x$ replaces silicon of depth $f\Delta x$, so the top rises by $(1-f)\Delta x$. The bare region's top ends at $(1-f)x_b$, and the covered region's at $x_0+(1-f)(x_c-x_0)$. The covered top is higher by

$$
x_0-(1-f)[x_b-(x_c-x_0)]=0.500-0.5585\times0.3118\ \text{µm},
$$

which is 326 nm. If all the oxide is then stripped, the 138 nm step in the silicon remains.

## Comparing the estimate with the solution

The estimate of 151 nm is about 10 % above the solution. To see why, expand the two thicknesses to first order in $A$. The term $A^2/4$ is of second order and drops out:

$$
x_b\approx\sqrt{Bt}-\frac A2,
$$

$$
x_c\approx\sqrt{Bt+x_0^2}-\frac A2+\frac{Ax_0}{2\sqrt{Bt+x_0^2}} .
$$

The terms $-A/2$ cancel in $x_b-x_c$. What survives is the last term, which comes from $Ax_0$ in the head start:

$$
s\approx f\left[\sqrt{Bt}+x_0-\sqrt{Bt+x_0^2}-\frac{Ax_0}{2\sqrt{Bt+x_0^2}}\right].
$$

The correction is $0.4415\times0.055/(2\times0.872)\approx0.014$ µm. It lowers the estimate from 151 nm to about 137 nm, within 1 nm of the full solution. The cancellation is only partial: dropping $A$ overestimates $x_b$ by 53 nm but $x_c$ by only 22 nm, and the remaining 31 nm, multiplied by $f$, is the excess in the estimated step. Relative to the full solution, the error is 8 % in $x_b$, 3 % in $x_c$ and 10 % in the step.

**Short times.** The estimate fails when the bare region's oxide is still thin compared with $A/2$. Both rates are then nearly constant, and

$$
s\approx fBt\left(\frac1A-\frac1{A+2x_0}\right).
$$

The step starts linearly in time, whereas the scaling estimate would make it start as $\sqrt t$.

**Long times.** Subtract the quadratic equation for $x_b$ from that for $x_c$:

$$
x_c^2-x_b^2+A(x_c-x_b)=x_0^2+Ax_0 .
$$

The left side is $(x_c-x_b)(x_c+x_b+A)$, so

$$
x_c-x_b=\frac{x_0^2+Ax_0}{x_c+x_b+A}.
$$

This difference tends to zero as both oxides thicken, and $s=f[x_0-(x_c-x_b)]$ tends to $fx_0=221$ nm. The covered region keeps the thicker oxide at every finite time, so it grows more slowly and the step keeps increasing towards this limit. The approach is slow: following the law in small time steps to 2000 h, far beyond any practical process, gives about 219 nm.

**The other history.** Suppose instead that the 500 nm had been grown in the covered region alone, on a wafer that was level before that first oxidation. The silicon there would have started the steam hour already lower by $fx_0$. Its total consumed depth would be $fx_c$, and the signed step would be

$$
s'=f(x_b-x_c)=-83\ \text{nm}.
$$

The covered region would now have the lower silicon surface. The growth during the hour is the same in both cases; the starting levels differ.

## How far the number can be trusted

The constants lie in the regime of steam oxidation at roughly 1100 °C. Changing one condition at a time, with everything else held fixed, shows how firmly the 138 nm stands:

- **Crystal orientation.** If the given $A$ belongs to a (111) surface, a (100) surface has a linear rate $B/A$ lower by a rough factor of 1.7. With $B$ unchanged, $A$ is larger by that factor, and the step falls by 8.9 nm.
- **Steam pressure.** If the constants belong to steam at 640 Torr and the furnace supplies 760 Torr, $C^*$ and hence $B$ rise in proportion, while $A=2D/k$ stays the same. The step rises by 5.5 nm.
- **Oxide density.** A value of 2.27 g/cm³ instead of 2.20 g/cm³ raises $f$ and adds 4.4 nm.
- **Temperature.** With rough activation energies of 0.8 eV for $B$ and 2.0 eV for $B/A$, a furnace 10 K hotter adds 2.5 nm.
- **Native oxide.** A film of 2 nm on the bare silicon at the start removes 0.8 nm.

The assumption of a straight concentration profile costs far less. With a rough water solubility of $3\times10^{19}\ \text{cm}^{-3}$, the ratio $C^*/N_1$ is $6.8\times10^{-4}$. A numerical solution of the time-dependent diffusion equation, with a moving interface and oxide that contains no steam at first, gives final thicknesses smaller than those of the growth law from the same start, by 0.08 nm in the bare region and 0.10 nm in the covered one. For this comparison the bare region was given 1 nm of oxide at the start in both calculations. The step changes by about 0.01 nm.

Among these changes orientation is the largest, at 6 % of the step. With constants this uncertain, the result is better quoted as "about 0.14 µm", and even the second decimal is not certain: the change of orientation alone lowers the step to 129 nm. The list is not a complete error budget: a deposited oxide that lets steam through more easily, or heavily doped silicon, would need constants of its own.

Near the edge of a window, the planar model fails because steam also spreads sideways. To find the range, consider a uniform oxide of thickness $d$, with depth $z$ measured from its top and distance $y$ from the edge. A disturbance of the steady concentration obeys Laplace's equation and vanishes at the top, where the concentration is fixed. It can therefore have the form $\sin(\lambda z/d)\,e^{-\lambda y/d}$. At the silicon, the diffusion flux must equal the reaction flux. With $k/D=2/A$, this requires

$$
-\frac{\lambda}{d}\cos\lambda=\frac2A\sin\lambda
\quad\Rightarrow\quad
\lambda\cos\lambda+\frac{2d}{A}\sin\lambda=0 .
$$

For $d=x_c=0.8494$ µm the smallest positive root is $\lambda=2.953$, and the decay length is $d/\lambda=0.29$ µm. Two micrometres from the edge, such a disturbance has fallen to about a thousandth of its initial size. The thickness $x_c$ is the largest that occurs, and thinner oxide gives a shorter decay length, so this range errs on the long side. As far as sideways diffusion of steam is concerned, the calculated step thus applies to regions several micrometres wide, measured well away from the edge. The estimate leaves out the mechanical stress and oxide flow that the volume expansion causes at an edge, which can change the local growth rate; the shape of the transition itself needs a two-dimensional calculation that includes them.
